# How released self-interstitials make the phosphorus kink and tail in silicon

A process calculation for a heavily phosphorus-doped silicon layer must decide whether point defects may be held at thermal equilibrium. For the example below (900 °C, 30 min, surface concentration $3\times10^{20}$ cm$^{-3}$), equilibrium defects put the $10^{17}$ cm$^{-3}$ contour at 266 nm. Letting the defects respond to the phosphorus, in the limit of fast interstitial-vacancy recombination, puts it at 652 nm. The second profile has a flat shoulder, a steep drop, a kink and a long tail. The first has no kink.

The charge of the mobile pairs changes with doping, and this change helps to form the kink. Alone it is not sufficient, as the first contribution below shows. It acts through the self-interstitials that the pairs carry inward and release.

## The carriers and their fluxes

Substitutional phosphorus, of concentration $P$ and charge $+1$, moves when paired with a self-interstitial (PI) or a vacancy (PV). Let $\nu=\exp[(E_F-E_i)/kT]$, with $E_i$ the intrinsic level. Potentials are in units of $kT/e$. For Boltzmann electrons and local neutrality, with $n_i$ the intrinsic electron concentration,

$$\nu-\frac1\nu=\frac{P}{n_i}.$$

Let $s$ be the neutral-interstitial concentration divided by its equilibrium value, which does not depend on the Fermi level. Pairs are taken as dilute and in local equilibrium. Forming PI$^+$ from P$^+$ and a neutral interstitial gives a concentration proportional to $sP$, and each captured electron adds a factor $\nu$:

$$C_q=k_q\,sP\,\nu^{1-q},\qquad q=+1,0,-1 .$$

The Fermi level is flat, so the electrostatic potential is $\ln\nu$ up to a constant. Diffusion plus drift gives, with primes for $d/dx$,

$$J_q=-D_q\left[C_q'+qC_q(\ln\nu)'\right]=-D_q\nu^{-q}(C_q\nu^q)'=-D_qk_q\nu^{-q}(sP\nu)' .$$

The last derivative is the same for every charge, so the sum is

$$J_{PI}=-\frac{a}{\nu}(sP\nu)',\qquad a=a_0+a_1\nu+a_2\nu^2,$$

where $a_0,a_1,a_2$ are the products $D_qk_q$ for charges $+,0,-$.

Interstitial-vacancy recombination is assumed fast enough to fix the product of the neutral concentrations, so the vacancy supersaturation is $1/s$. The same steps give

$$J_{PV}=-\frac{b}{\nu}\left(\frac{P\nu}{s}\right)',\qquad b=b_0+b_1\nu+b_2\nu^2 .$$

Free defects are taken as mainly neutral: $J_I=-g_Is'$ and $J_V=-g_V(1/s)'=g_Vs'/s^2$, where $g$ is diffusivity times equilibrium concentration.

The example uses round, rough parameters for phosphorus in silicon at 900 °C:

- $n_i=4\times10^{18}$ cm$^{-3}$;
- $a_0,a_1,a_2=8\times10^{-16},\,4\times10^{-17},\,2\times10^{-17}$ cm$^2$/s;
- $b_0,b_1,b_2=4\times10^{-17},\,1\times10^{-17},\,5\times10^{-18}$ cm$^2$/s;
- $g_I=6\times10^4$ and $g_V=2\times10^4$ cm$^{-1}$s$^{-1}$.

## First contribution: pair charge with defects at equilibrium

Define $u=P\nu$ and $\lambda=d\ln u/d\ln P$. Differentiating neutrality gives $(\nu+1/\nu)\,d\ln\nu=dP/n_i$, hence

$$\lambda=1+\frac{\nu-1/\nu}{\nu+1/\nu},$$

which rises from 1 in intrinsic material to 2 at high doping. Also $u'=\lambda uP'/P=\lambda\nu P'$. With $s=1$ the total flux is therefore $-(a+b)\lambda P'$, and

$$D_{\rm eq}(P)=(a+b)\lambda .$$

Both factors fall as $P$ falls. To see what this does to the profile, take a fixed surface concentration and initially undoped silicon. Since $D$ depends on $P$ alone, $P$ is a function of $\eta=x/\sqrt t$, and the diffusion equation becomes

$$-\frac{\eta}{2}\frac{dP}{d\eta}=\frac{d}{d\eta}\left(D\frac{dP}{d\eta}\right).$$

Integrate from $\eta$ to infinity, where the flux vanishes, and use $P$ as the variable on the left:

$$\frac12\int_0^P\eta\,dP_1=-D\frac{dP}{d\eta}.$$

Dividing by $DP$ and returning to $x$,

$$-\frac{d\ln P}{dx}=\frac{X(P)}{2tD(P)},\qquad X(P)=\frac1P\int_0^Px\,dP_1 .$$

$X$ is the mean depth of all contours below concentration $P$. Since $dX/dP=(x-X)/P$ and $x<X$, $X$ grows as $P$ falls.

If $D$ falls as well, the logarithmic profile steepens all the way down. A kink, where the slope becomes gentler with depth, requires $D$ to rise as $P$ falls. Equilibrium defects do the opposite for any mix of the pair charges $+$, $0$ and $-$.

## Second contribution: interstitials carried in by the pairs

Recombination and pairing conserve interstitials minus vacancies, counting those in pairs. If their storage and their loss into the wafer are negligible, the net flux is zero:

$$J_I+J_{PI}-J_V-J_{PV}=0 .$$

Insert the fluxes and change the overall sign:

$$g_Is'+\frac a\nu(su'+us')+\frac{g_V}{s^2}s'-\frac b\nu\left(\frac{u'}s-\frac{us'}{s^2}\right)=0 .$$

Using $u/\nu=P$ and $u'/\nu=\lambda P'$, collect the terms in $s'$:

$$s'\left[g_I+aP+\frac{g_V+bP}{s^2}\right]=-\lambda P'\left(as-\frac bs\right).$$

Multiplying by $P/(sP')$ and dividing by the bracket gives

$$\sigma\equiv\frac{d\ln s}{d\ln P}=-\frac{\lambda P(as-b/s)}{(g_I+aP)s+(g_V+bP)/s}.$$

Neither depth nor time appears. With a surface that holds $s=1$, the supersaturation is a function of local $P$. If $a>b$ throughout, $s$ rises as $P$ falls.

The fluxes now follow from $(su)'=su(\lambda+\sigma)P'/P$ and $(u/s)'=(u/s)(\lambda-\sigma)P'/P$:

$$D(P)=as(\lambda+\sigma)+\frac bs(\lambda-\sigma).$$

**PI pairs alone.** Set $b=0$. Where $s\gg1$ the $g_V$ term drops out, $\sigma=-\lambda aP/(g_I+aP)$, and

$$D=\lambda s\,\frac{a\,g_I}{g_I+aP}.$$

At high doping, $aP\gg g_I$ and $D\approx\lambda sg_I/P$: phosphorus moves in only as fast as free interstitials can return to the surface.

If negative pairs dominate, then $\nu\approx P/n_i$, $\lambda\approx2$ and $a\approx a_2P^2/n_i^2$. With $P_c^3=g_In_i^2/a_2$,

$$\frac{d\ln s}{dP}=-\frac{2P^2}{P_c^3+P^3},\qquad s=\left(\frac{P_c^3+P_0^3}{P_c^3+P^3}\right)^{2/3},$$

where $P_0$ is the surface concentration. Well above $P_c$, $s\propto P^{-2}$, and where also $s\gg1$, $D$ tends towards $P^{-3}$: it rises as $P$ falls, as a kink requires. Below $P_c$ the supersaturation levels off at

$$s_{\rm tail}\approx\left[1+(P_0/P_c)^3\right]^{2/3}.$$

Here $P_c=3.63\times10^{19}$ cm$^{-3}$, and the formula gives 68.2. Integrating the equation for $\sigma$ with only $a_2$ kept gives 68.8. The approximation $\nu\approx P/n_i$ fails near and below $n_i$, but little of the rise in $s$ occurs there.

Restoring the positive and neutral PI pairs raises $s_{\rm tail}$ to 139. This PI-only profile has a deep tail, reaching $10^{17}$ cm$^{-3}$ at 706 nm, but no shoulder. At the surface, where $s=1$ and $g_V$ must be kept,

$$D(P_0)\approx\frac{2(g_I+g_V)}{P_0}=\frac{2\times8\times10^4}{3\times10^{20}}=5.3\times10^{-16}\ {\rm cm^2/s}.$$

## Third contribution: vacancy pairs make the shoulder

With PV pairs present, interstitials need not return to the surface. They can recombine with vacancies that PV pairs bring in. At the surface $\nu=75$, so

$$a=(0.008+0.030+1.125)\times10^{-13}=1.16\times10^{-13}\ {\rm cm^2/s},$$

and similarly $b=2.89\times10^{-14}$ cm$^2$/s. The free-defect terms are negligible, giving $\sigma\approx-2(a-b)/(a+b)=-1.20$. Then

$$D(P_0)\approx1.16\times10^{-13}\times0.80+2.89\times10^{-14}\times3.20\approx1.85\times10^{-13}\ {\rm cm^2/s}.$$

The two terms are nearly equal, because zero net defect flux with little free-defect flow requires $J_{PI}\approx J_{PV}$.

Deeper in, $s$ grows and suppresses PV pairs, while PI pairs are still limited by the return of interstitials. The diffusivity passes through a minimum of $1.15\times10^{-14}$ cm$^2$/s near $10^{20}$ cm$^{-3}$. This gives the steep drop. It then recovers:

- at $10^{20}$ cm$^{-3}$: $s=6.6$, $D=1.2\times10^{-14}$ cm$^2$/s, depth 140 nm;
- at $3\times10^{19}$ cm$^{-3}$: $s=44$, $D=9.3\times10^{-14}$ cm$^2$/s, depth 206 nm;
- at $10^{19}$ cm$^{-3}$: $s=84$, $D=1.4\times10^{-13}$ cm$^2$/s, depth 337 nm.

The steepest point, at 139 nm, has a decay length of 20 nm. The strongest upward bend, taken here as the kink, follows at 144 nm and $8.3\times10^{19}$ cm$^{-3}$. By 272 nm the decay length has grown to 124 nm.

In the tail $P\to0$, so $\sigma\to0$, $\lambda\to1$ and $\nu\to1$:

$$D_{\rm tail}\approx s_{\rm tail}a(1)=105\times8.6\times10^{-16}=9.0\times10^{-14}\ {\rm cm^2/s}.$$

The equilibrium intrinsic value is $a(1)+b(1)=9.15\times10^{-16}$ cm$^2$/s, so the enhancement is about 98.

The tail is sensitive to the balance of the two pairs: $s_{\rm tail}$ falls to 39 for $b_2=1.5\times10^{-17}$ and to 8.4 for $b_2=2\times10^{-17}$ cm$^2$/s. The sign reverses once $b$ exceeds $a$ at the surface by several percent: $s_{\rm tail}=2.9$ at $b/a=1.02$ and 0.21 at $b/a=1.07$. Raising $b_2$ to $3\times10^{-17}$ cm$^2$/s, with the other parameters fixed, makes $b>a$ there. The tail then has $s=0.016$, an interstitial deficit and a vacancy excess, although $a$ still exceeds $b$ in intrinsic silicon.

## Weighing the change of charge

The shares of PI transport, which are not populations, show the change. Negative pairs carry 97% at the surface and 84% at the kink; positive pairs carry 93% in the tail. Positive and negative shares are equal when $\nu=\sqrt{a_0/a_2}=6.3$, or $P=2.5\times10^{19}$ cm$^{-3}$. That lies deeper than 206 nm, well beyond the kink. In this example the kink does not mark the point where one charge state hands over to another.

The charge change matters because it makes the pairs strong carriers near the surface. There $aP_0/g_I\approx580$. If all pairs keep charge $+$ and their intrinsic coefficients, the ratio is only $8.6\times10^{-16}\times3\times10^{20}/(6\times10^4)=4.3$.

With all else held fixed, the cases compare as follows:

- **Full model:** $s_{\rm tail}=105$; $10^{17}$ cm$^{-3}$ at 652 nm; shoulder, kink and tail.
- **Defects at equilibrium:** $s=1$; 266 nm; shoulder but no kink.
- **No PV pairs:** $s_{\rm tail}=139$; 706 nm; tail but no shoulder.
- **Charge frozen at $+$:** $s_{\rm tail}=23$; 279 nm; steep from the surface, then gentler, so a bend remains, but no shoulder.

A departure of the defects from equilibrium is therefore necessary for a kink in this model; in the example it is an interstitial supersaturation. Changing charge raises $s_{\rm tail}$ from 23 to 105 and, with PV pairs, gives the shoulder. The similar depths of the equilibrium and frozen-charge cases do not mean similar profiles: their surface diffusivities are $2.9\times10^{-13}$ and $7.3\times10^{-16}$ cm$^2$/s.

## Where the reduction holds

A time-dependent calculation tested the step from two fields, $P$ and $s$, to one. It used the same flux laws and fast recombination, but let defects accumulate, with diffusivities of $10^{-6}$ cm$^2$/s for free defects and $10^{-10}$ cm$^2$/s for pairs. At five concentrations from $10^{20}$ to $10^{17}$ cm$^{-3}$, depths differed from the reduced model by at most 0.9% and $s$ by at most 0.4%. At three concentrations from $10^{20}$ to $10^{18}$ cm$^{-3}$, the simulated slope met the mean-depth law within 5.7%. This supports neglecting storage; it does not test the shared assumptions.

**Fast recombination.** Dividing the surface PV flux by the kink depth gives the mean recombination rate required. For a capture radius of 0.5 nm, PI pairs can supply it if the PV concentration is about $1.7\times10^{15}$ cm$^{-3}$. The assumed pair diffusivity implies $bP_0/10^{-10}\approx9\times10^{16}$ cm$^{-3}$, which is enough at the surface. Most of the PV flux, however, must vanish within the steep drop, over about 20 nm instead of 144 nm, and $asP$ there is only about a quarter of its surface value. At $P=10^{20}$ cm$^{-3}$ the local requirement is therefore about $4\times10^{16}$ cm$^{-3}$, while the PV concentration $bP/(10^{-10}s)$ is only about $5\times10^{14}$ cm$^{-3}$. Motion of the PV pairs, assumed equally fast, doubles the encounter rate, but fast recombination still fails in the drop by a factor of about 40. Pairs a hundred times slower would be numerous enough by a factor of only two to three, and PI pairs would then hold up to about 12% of the phosphorus, and the neglect of storage would need a new test. The shoulder and drop computed here are the fast-recombination limit, not an established result for these pairs. Both pairs also move mainly in the negative charge state at these concentrations, and their repulsion would reduce capture further. If recombination is too slow, $1/s$ no longer describes the vacancies and the shoulder argument fails.

**Local pair equilibrium.** Phosphorus captures free interstitials at the rate $4\pi Rg_IsP$ per unit volume, with $R$ the capture radius, and in equilibrium pairs dissociate at the same rate. Dividing the pair transport $asP$ (diffusivity times concentration) by this rate gives the squared flight length of a pair, so the length is $\sqrt{a/(4\pi Rg_I)}$. It is 5 nm at the kink, against a decay length of 24 nm for $P$ and a length of 13 nm over which $s$ changes by a factor $e$, and 18 nm at the surface, where the profile is much flatter. The same argument for PV pairs gives $\sqrt{b/(4\pi Rg_V)}$, about 4 nm at the kink and 5 nm at the steepest point, while their concentration $\propto bP/s$ decays over only 5 and 4 nm there. Local equilibrium is thus marginal for PI pairs and not met for PV pairs in the drop, so the sharpness of the drop computed here is not established.

**Electron statistics.** For a density-of-states mass of $1.08\,m_e$, degeneracy multiplies $\nu$ at the surface by 1.61 (1.51 for $1.2\,m_e$); exact Fermi-Dirac statistics at $1.08\,m_e$ give $s_{\rm tail}=170$ and a $10^{17}$ cm$^{-3}$ contour at 847 nm. Including its leading term raises $s_{\rm tail}$ to 171 and moves the $10^{17}$ cm$^{-3}$ contour to 852 nm, 31% deeper. A rough 0.05 eV band-edge shift from gap narrowing gives an opposing factor of 0.61. For this assumed shift the surface factors nearly cancel, but a profile with both was not computed.

**Smaller effects.** Steady leakage into a 500 µm wafer is $3\times10^{-4}$ of the peak return flux of interstitials. The intrinsic screening length, 2.9 nm, is short beside the steepest decay length. A rough misfit stress of 54 MPa, acting on a volume of 0.02 nm$^3$ (about one silicon atom), gives 0.007 eV, about 7% of $kT$.

**Real furnace layers.** The temperature, time and surface concentration lie in the range of a heavy furnace diffusion, with $P_0$ near the rough limit of active phosphorus. The transport coefficients are uncertain; with negative PI pairs alone and $P_0\gg P_c$, the closed formula gives $s_{\rm tail}\propto g_I^{-2/3}$, so halving $g_I$ would raise it by a factor 1.6. The full model is more sensitive: the same change raises its $s_{\rm tail}$ by a factor of about 2. A real surface may also inject interstitials, as an oxidizing one does. Holding $s=2$ there raises $s_{\rm tail}$ to 261 and moves the contour to 987 nm, 51% deeper. Phosphorus clustering, interstitial traps such as carbon, and negatively charged free defects, which strong n-type doping favours, are outside the model and were not sized. The depths are thus results for these parameters, not predictions for a particular wafer. The numerical output gives the remaining values.

## Values computed for the example and the checks

```
T = 1173.15 K, kT = 0.1011 eV, time = 1800 s
surface P = 3.0e+20, n_i = 4.0e+18 cm^-3
PI a0,a1,a2 (cm2/s): 8.0e-16 4.0e-17 2.0e-17
PV b0,b1,b2 (cm2/s): 4.0e-17 1.0e-17 5.0e-18
g_I = 6.0e+04, g_V = 2.0e+04 cm^-1 s^-1
simulation D free 1e-06, pair 1e-10 cm2/s
P(cm^-3) nu s D(cm2/s) depth(nm) simulated depth(nm)
3e+20 75.01 1.00 1.85e-13 0 0
1e+20 25.04 6.62 1.16e-14 140 141
3e+19 7.63 44.24 9.25e-14 206 208
1e+19 2.85 84.22 1.37e-13 337 340
1e+18 1.13 102.99 9.94e-14 531 535
1e+17 1.01 104.42 9.09e-14 652 657
largest depth deviation = 0.9 %
largest s deviation = 0.4 %
largest slope-law deviation = 5.7 %
minimum D = 1.15e-14 cm2/s at P = 1.05e+20 cm^-3
steepest: P = 1.02e+20 cm^-3, x = 139 nm, decay length = 20 nm
kink: P = 8.32e+19 cm^-3, x = 144 nm, decay length = 24 nm
gentlest: P = 1.71e+19 cm^-3, x = 272 nm, decay length = 124 nm
PI transport shares of charges +, 0, - (percent)
surface: 0.7 2.6 96.7
kink: 7.7 8.1 84.2
tail: 93.0 4.7 2.3
crossover Pc = 3.63e+19 cm^-3
s_tail, PI- only: closed 68.2, integrated 68.8
case: s_tail, surface D (cm2/s), depth at 1e17 cm^-3 (nm)
full: 104.6, 1.85e-13, 652
s = 1: 1.0, 2.90e-13, 266
no PV: 138.8, 5.32e-16, 706
charge frozen at +: 23.0, 7.33e-16, 279
degenerate electrons: 171.1, 6.03e-13, 852
surface s = 2: 260.7, 1.10e-13, 987
PV-dominated case b2 = 3.0e-17 cm2/s: s_tail = 0.016
surface degeneracy factor on nu = 1.61
factor for 0.05 eV rough band-edge shift = 0.61
leak into 500 um wafer / return flux = 2.9e-04
pair flight: surface 17.6 nm, kink 5.2 nm
intrinsic screening length = 2.9 nm
misfit stress = 54 MPa (rough), energy = 0.0067 eV
PV needed for recombination = 1.7e+15 cm^-3
largest PI fraction of P = 1.2e-03
```
